**Margin comments on valley repopulation in a silicon (001) inversion layer**

The lines under comment are these four.

(A) μ = (n₂μ₂ + n₄μ₄)/(n₂ + n₄)

(B) n₄/n₂ = 2√(m_l/m_t) exp(−ΔE/k_BT)

(C) ΔE = ΔE_conf + Ξ_u(ε_∥ − ε_zz)

(D) G ≤ m_c4/m_t, with m_c4 = 2m_l m_t/(m_l + m_t)

**1. On the symbols: what is presupposed**

The silicon conduction band is represented by six equivalent parabolic ellipsoids, two on each cubic axis. Each has the mass m_l along its own axis and the smaller mass m_t across it. The surface normal z is [001], and x and y are [100] and [010]. The surface is thus one of the {100} family.

The index 2 marks the two valleys on the z axis, and the index 4 marks the four valleys on the x and y axes. The sheet densities n₂ and n₄ count all electrons of a group. Energies are electron energies, and ΔE is the lowest level of group 4 minus the lowest level of group 2. A positive ΔE therefore favours group 2. The elementary charge e is positive.

Five premises carry the derivation:

- All valleys see the same confining potential V(z), and the in-plane motion separates from it.
- Without a driving field, all electrons share one temperature T and one Fermi level E_F.
- The driving field F_x is weak, and scattering is described by relaxation times τ₂ and τ₄ that do not depend on energy or on the subband.
- The strain is homogeneous, its effects are linear, and the whole electron layer lies in the strained film.
- Strain shifts the valleys but leaves masses and relaxation times unchanged.

**2. On "μ₂" and "μ₄": why a mobility eτ/m survives Fermi statistics**

Take one valley with mass m_x along the driving field. The force on an electron is −eF_x. In the steady state the relaxation-time equation reads

(−eF_x/ħ) ∂f/∂k_x = −(f − f₀)/τ.

To first order in F_x this gives

f − f₀ = (eF_xτ/ħ) ∂f₀/∂k_x.

The equilibrium part f₀ carries no current, since it is even in k_x while the velocity v_x = ħk_x/m_x is odd. With two spin states, the sheet current density is

J_x = −e · 2/(2π)² ∫ v_x (f − f₀) d²k = −(e²F_xτ/ħ) · 2/(2π)² ∫ v_x (∂f₀/∂k_x) d²k.

Integrate by parts over k_x. The boundary term vanishes because f₀ falls off exponentially, and ∂v_x/∂k_x = ħ/m_x is a constant. Hence

J_x = (e²τ/m_x) F_x · 2/(2π)² ∫ f₀ d²k = e n (eτ/m_x) F_x.

The form of f₀ was not used beyond its symmetry and its decay. The valley mobility is eτ/m_x for a degenerate and for a dilute electron gas alike.

**3. On "μ₄": one symbol for two unlike pairs**

A valley on the z axis shows the mass m_t in both in-plane directions, so

μ₂ = eτ₂/m_t.

Group 4 consists of two pairs. For a field along x, the pair on the x axis responds with m_l and the pair on the y axis with m_t. Both pairs have the mass m_t along z, and biaxial strain has ε_xx = ε_yy = ε_∥. Their levels therefore coincide, and each pair holds n₄/2. The mean over the group is

μ₄ = (eτ₄/2)(1/m_l + 1/m_t) = eτ₄/m_c4, with m_c4 = 2m_l m_t/(m_l + m_t).

The direction of the driving field does not matter. The inverse-mass tensors of the two pairs are diag(1/m_l, 1/m_t) and diag(1/m_t, 1/m_l). Their sum is (1/m_l + 1/m_t) times the unit matrix, which no rotation in the plane changes.

**4. On line (A): why mobilities are averaged, and not their inverses**

The groups conduct side by side in the same field, so their currents add:

J_x = e(n₂μ₂ + n₄μ₄)F_x.

The mobility of the layer is defined by J_x = e(n₂ + n₄)μF_x. Equating the two expressions gives line (A). With the fraction f₄ = n₄/(n₂ + n₄) it becomes

μ = μ₂ − f₄(μ₂ − μ₄).

**5. On "2√(m_l/m_t)": valley count times density of states**

Let w be the in-plane kinetic energy. States below w fill an ellipse in the k plane with semi-axes √(2m_xw)/ħ and √(2m_yw)/ħ. Its area is 2π√(m_xm_y) w/ħ². Multiplication by 2/(2π)² gives √(m_xm_y) w/(πħ²) states per unit surface. The density of states of one subband in one valley is therefore the constant √(m_xm_y)/(πħ²).

The occupation of a subband with bottom E_j follows from

∫₀^∞ dw / {1 + exp[(w + E_j − E_F)/k_BT]} = k_BT ln{1 + exp[(E_F − E_j)/k_BT]}.

Summed over the levels j = 1, 2, … of each ladder, the densities are

n₂ = N₂ Σ_j ln{1 + exp[(E_F − E₂ⱼ)/k_BT]}, N₂ = 2m_t k_BT/(πħ²),

n₄ = N₄ Σ_j ln{1 + exp[(E_F − E₄ⱼ)/k_BT]}, N₄ = 4√(m_l m_t) k_BT/(πħ²).

The prefactor of line (B) is the ratio

r₀ = N₄/N₂ = 4√(m_l m_t)/(2m_t) = 2√(m_l/m_t).

A factor 2 comes from the number of valleys, and √(m_l/m_t) comes from the in-plane density of states.

**6. On "exp(−ΔE/k_BT)": two conditions in one factor**

First condition: the gas is dilute, with E_F many k_BT below every level. Then ln(1 + u) may be replaced by u, and E_F cancels from the ratio:

n₄/n₂ = r₀Z₄/Z₂, with Z = Σ_j exp(−E_j/k_BT) for each ladder.

Second condition: one level per ladder is kept. Then Z₄/Z₂ = exp(−ΔE/k_BT), which is line (B).

If the first condition is dropped and the second retained, the direction of the change can be proved for ΔE ≥ 0. Put u = exp[(E_F − E₂₁)/k_BT] and s = exp(−ΔE/k_BT), so that 0 < s ≤ 1. The function ln(1 + u) is concave and vanishes at u = 0, hence ln(1 + su) ≥ s ln(1 + u). It follows that

n₄/n₂ = r₀ ln(1 + su)/ln(1 + u) ≥ r₀ exp(−ΔE/k_BT).

Degeneracy thus leaves more electrons in group 4 than line (B) states.

**7. On "ΔE = 0": why line (B) then differs from a count of six equal valleys**

Six equally filled valleys have n₄/n₂ = 2, while line (B) gives 2√(m_l/m_t) at ΔE = 0. The difference lies in the motion along z. Suppose that there is no strain, that the gas is dilute, and that the levels lie so densely on the scale of k_BT that the level sum may be replaced by a phase-space integral:

Z → ∫∫ exp{−[p²/(2m_z) + V(z)]/k_BT} dz dp/(2πħ).

The momentum integral is √(2πm_zk_BT), and the integral over z is the same for all valleys. The confinement mass m_z is m_l for group 2 and m_t for group 4. Therefore Z₄/Z₂ → √(m_t/m_l), and

n₄/n₂ → 2√(m_l/m_t) · √(m_t/m_l) = 2.

The heavier confinement mass supplies group 2 with more levels, which compensates its smaller in-plane density of states. Line (B) with ΔE = 0 describes one level per ladder, and this limit describes many.

**8. On "ΔE_conf": the light mass sits higher**

Model the well by a hard wall at z = 0 and a uniform confining field of magnitude F_z, so that V = eF_zz for z > 0. The equation is

−(ħ²/2m_z) ψ″ + eF_zz ψ = Eψ, ψ(0) = 0.

With the length ℓ = [ħ²/(2m_zeF_z)]^(1/3), the decaying solution is ψ = Ai(z/ℓ − E/(eF_zℓ)). The wall condition requires Ai(−a_j) = 0, where a₁ < a₂ < … are positive. Therefore

E_j = a_j eF_zℓ = a_j [ħ²e²F_z²/(2m_z)]^(1/3).

Each level varies as m_z^(−1/3). Group 4 confines with m_t and group 2 with m_l, so

ΔE_conf = a₁(ħ²e²F_z²/2)^(1/3) [m_t^(−1/3) − m_l^(−1/3)] > 0.

The two masses have exchanged roles. Group 2 is heavy along z, which lowers its levels, and light in the plane, which raises its mobility.

**9. On "Ξ_u(ε_∥ − ε_zz)": where the dilation went and what fixes ε_zz**

Tensile strain is counted positive. In linear deformation-potential theory, a valley on the axis α shifts by

δE_α = Ξ_d(ε_xx + ε_yy + ε_zz) + Ξ_uε_αα.

The Ξ_d term is common to all six valleys and cancels from the splitting. What remains is

δE₄ − δE₂ = Ξ_u(ε_∥ − ε_zz).

Because this shift is uniform over the layer, it adds a constant to the Schrödinger equation of each group. The whole ladder moves rigidly, and the two parts of ΔE add as in line (C).

The film is free to relax along z, so its normal stress vanishes:

σ_zz = C₁₁ε_zz + 2C₁₂ε_∥ = 0, hence ε_zz = −2(C₁₂/C₁₁)ε_∥.

The strain part is then

ΔE_strain = Ξ_u(1 + 2C₁₂/C₁₁)ε_∥.

Let the film adopt the in-plane lattice constant of a relaxed Si₁₋ₓGeₓ substrate, and let that constant exceed the film's own by the relative amount κx. Then ε_∥ = κx, and the splitting is linear in x. The model takes the assumed values Ξ_u = 9 eV, C₁₂/C₁₁ = 0.4 and κ = 0.04. They give ΔE_strain = 0.648 eV times x.

**10. On line (D): a ceiling, and a lower one beneath it**

Let G be the mobility with strain divided by the mobility without it, at the same T, F_z and total density n_s = n₂ + n₄. Put τ₂ = τ₄. Then

ρ = μ₄/μ₂ = m_t/m_c4 = (1 + m_t/m_l)/2,

G = [1 − (1 − ρ)f₄(strained)] / [1 − (1 − ρ)f₄(unstrained)].

Since 0 ≤ f₄ ≤ 1 and ρ < 1, the numerator is at most 1 and the denominator is at least ρ. This proves

G ≤ 1/ρ = m_c4/m_t = 2/(1 + m_t/m_l) < 2.

To reach 1/ρ, every electron would have to start in group 4. The confined layer of comment 8 cannot start there. Without strain each E₄ⱼ lies above E₂ⱼ, so every logarithm in n₄ is smaller than its partner in n₂. Hence n₄/n₂ < r₀, and

G < (1 + r₀)/(1 + ρr₀) < 1/ρ.

If the unstrained layer has n₄/n₂ = 2, as in the limit of comment 7, the ceiling is 3/(2 + m_t/m_l).

Tensile strain moves G towards its ceiling. Raising the ladder of group 4 at fixed E_F lowers n₄. To restore n_s, E_F must rise, which increases n₂. With n_s fixed, n₄ = n_s − n₂ ends below its initial value, and μ ends above its own.

**11. On the use of all lines together: an nMOS channel at 77 K**

The model channel has the assumed masses m_l = 0.9 m₀ and m_t = 0.2 m₀, where m₀ is the free-electron mass. The assumed confining field is F_z = 10⁵ V/cm, and the assumed sheet density is n_s = 10¹² cm⁻². The substrate composition is x = 0.1. The relaxation times of the two groups are equal.

The mass factors are r₀ = 4.24 and ρ = 0.611. The thermal energy is k_BT = 6.64 meV. The lowest levels lie at 37.8 meV for group 2 and 62.4 meV for group 4, so ΔE_conf = 24.6 meV. Confinement alone splits the groups by 3.71 k_BT.

The density scale is N₂ = 1.11 × 10¹² cm⁻². Three levels of each ladder are kept. Solving n₂ + n₄ = n_s without strain puts E_F above the lowest level by 0.143 k_BT, so the dilute-gas condition of line (B) is not met. The Fermi sums give f₄ = 0.131, whereas line (B) would give 0.0940. The fourth levels of both ladders together would hold less than a thousandth of n_s at the Fermi levels found with and without strain.

The strain adds 64.8 meV to the splitting. With E_F solved anew, f₄ falls to 9.35 × 10⁻⁶. The mobility ratio is

G = [1 − (1 − ρ) × 9.35 × 10⁻⁶] / [1 − (1 − ρ) × 0.131] = 1.054.

For comparison, line (D) allows 1.64, and the lower ceiling (1 + r₀)/(1 + ρr₀) is 1.46. In this model the gain from repopulation is 5.37 percent, because confinement at this temperature has already placed the fraction 0.869 of the electrons in group 2 before any strain is applied.